# Limits and conditioning effect of the Teter–Payne–Allan preconditioner: verification in Python

```python
"""
Result under test: the Teter-Payne-Allan factor
    K(x) = N/(N + 16 x^4),  N = 27 + 18x + 12x^2 + 8x^3,
is 1 - 16x^4/27 + ... at small x and 1/(2x) + 1/(2x^2) + ... at large x,
and it keeps the condition number of a plane-wave eigenproblem bounded
as the cutoff grows.
Symbols: x = T_G/T_ref, T_G = G^2/2, T_ref = kinetic energy per plane-wave
norm of the lowest state c0; H c = eps S c with
H = T + V + D|p><p|, S = 1 + q|p><p|, V(z) = -v cos(2 pi z/L);
A = H - eps0 S. Condition number = largest / smallest nonzero eigenvalue.
Hartree atomic units throughout.
"""
import numpy as np
import sympy as sp
from scipy.linalg import eigh

CELL, DEPTH, WIDTH, D_STRENGTH, Q_CHARGE = 6.0, 1.0, 0.5, 0.2, 0.2


def tpa(x):
    n = 27 + 18*x + 12*x**2 + 8*x**3
    return n / (n + 16*x**4)


# ---- limits from symbolic series of the defining fraction ----
X, U = sp.symbols("x u", positive=True)
small = sp.series(tpa(X), X, 0, 5).removeO()
small_coeffs = [small.coeff(X, k) for k in range(5)]
assert small_coeffs == [1, 0, 0, 0, sp.Rational(-16, 27)]
large = sp.series(sp.cancel(tpa(1/U)), U, 0, 4).removeO()
large_coeffs = [sp.expand(large).coeff(U, k) for k in range(4)]
assert large_coeffs[:3] == [0, sp.Rational(1, 2), sp.Rational(1, 2)]
Y = 2*X/3
inverse_form = 2*X - 2 + 3/(1 + Y + Y**2 + Y**3)
assert sp.simplify(1/tpa(X) - inverse_form) == 0

# ---- inequalities on a wide grid ----
xs = np.logspace(-2, 4, 20001)
ks = tpa(xs)
assert np.all(ks > 0) and np.all(ks <= 1) and np.all(np.diff(ks) < 0)
assert np.all(xs*ks < 1) and np.all(1/ks <= (1 + 2*xs)*(1 + 1e-12))
peak = np.argmax(xs*ks)

print("Taylor coefficients of K, x^0 to x^4:", *small_coeffs)
print("Coefficients of K in 1/x, orders 0 to 3:", *large_coeffs)
print(f"Largest x*K(x): {xs[peak]*ks[peak]:.4f} at x = {xs[peak]:.3f}")
print("x, K, 1-16x^4/27, 1/(2x), relative error of 1/(2x) in percent")
for x in (0.1, 0.3, 0.5, 1.0, 3.0, 10.0, 100.0):
    k = tpa(x)
    print(f"  {x:6.1f} {k:.6f} {1 - 16*x**4/27:.6g} {1/(2*x):.6f} "
          f"{100*(1/(2*x)/k - 1):.2f}")


def build(cutoff):
    """Plane-wave matrices for all waves with G^2/2 <= cutoff."""
    nmax = int(np.sqrt(2*cutoff)*CELL/(2*np.pi))
    g = 2*np.pi*np.arange(-nmax, nmax + 1)/CELL
    kin = g**2/2
    pot = -DEPTH/2*(np.eye(len(g), k=1) + np.eye(len(g), k=-1))
    proj = ((np.pi*WIDTH**2)**-0.25*np.sqrt(2*np.pi)*WIDTH
            / np.sqrt(CELL)*np.exp(-(g*WIDTH)**2/2))
    pp = np.outer(proj, proj)
    return kin, np.diag(kin) + pot + D_STRENGTH*pp, np.eye(len(g)) + Q_CHARGE*pp


def analyse(cutoff):
    kin, ham, ovl = build(cutoff)
    eps, vec = eigh(ham, ovl)
    c0 = vec[:, 0]
    tref = c0 @ (kin*c0)/(c0 @ c0)
    amat = ham - eps[0]*ovl
    pre = tpa(kin/tref)
    root = np.sqrt(pre)
    plain = np.linalg.eigvalsh(amat)
    cond = np.linalg.eigvalsh(root[:, None]*amat*root[None, :])
    assert abs(plain[0]) < 1e-9 and abs(cond[0]) < 1e-9
    return dict(kin=kin, ham=ham, ovl=ovl, eps=eps, c0=c0, tref=tref,
                amat=amat, pre=pre, plain=plain[1:], cond=cond[1:])


print(f"Cell {CELL} bohr, potential amplitude {DEPTH} hartree, "
      f"projector width {WIDTH} bohr")
print(f"Projector strength D = {D_STRENGTH} hartree, overlap q = {Q_CHARGE}")
cutoffs = (10, 40, 160, 640)
data = {e: analyse(e) for e in cutoffs}
kappa, kappa_pre = {}, {}
print("Cutoff (hartree), waves, kappa plain, kappa with K, reduction factor")
for e in cutoffs:
    d = data[e]
    kappa[e] = d["plain"][-1]/d["plain"][0]
    kappa_pre[e] = d["cond"][-1]/d["cond"][0]
    print(f"  {e:4d} {len(d['kin']):3d} {kappa[e]:.2f} {kappa_pre[e]:.3f} "
          f"{kappa[e]/kappa_pre[e]:.2f}")
print("Cutoff, smallest nonzero and largest eigenvalue: plain; with K (hartree)")
for e in cutoffs:
    d = data[e]
    print(f"  {e:4d} {d['plain'][0]:.4f} {d['plain'][-1]:.3f}; "
          f"{d['cond'][0]:.5f} {d['cond'][-1]:.5f}")

# ---- cutoff-independent bounds, tested at every cutoff ----
for e in cutoffs:
    d = data[e]
    e0, gap, tref = d["eps"][0], d["eps"][1] - d["eps"][0], d["tref"]
    assert D_STRENGTH - e0*Q_CHARGE >= 0
    upper = tref + DEPTH - e0 + D_STRENGTH - e0*Q_CHARGE
    lower = 1/(1/gap + 2/tref*(1 + (e0 + DEPTH)/gap))
    assert d["cond"][-1] <= upper and d["cond"][0] >= lower
    assert d["cond"][0] <= d["plain"][0]
assert kappa[640]/kappa[160] > 3
assert abs(kappa_pre[640]/kappa_pre[160] - 1) < 0.1
assert kappa[160]/kappa_pre[160] > 4
near = np.mean(np.abs(data[640]["cond"]/(data[640]["tref"]/2) - 1) < 0.1)
assert near > 0.5
print("At 640 hartree:")
print(f"  eps0 = {e0:.5f} hartree, gap = {gap:.5f} hartree")
print(f"  T_ref = {tref:.5f} hartree, T_ref/2 = {tref/2:.5f} hartree")
print(f"  x of first nonzero G: {(2*np.pi/CELL)**2/2/tref:.3f}")
print(f"  lower bound {lower:.5f}, upper bound {upper:.5f} hartree")
print(f"  bound on kappa with K: {upper/lower:.2f}")
print(f"  share of nonzero eigenvalues within 10% of T_ref/2: {100*near:.1f} %")

# ---- independent real-space check by fourth-order finite differences ----
npts = 300
h = CELL/npts
z = (np.arange(npts) - npts//2)*h
ident = np.eye(npts)
lap = (-30*ident + 16*(np.roll(ident, 1, 0) + np.roll(ident, -1, 0))
       - np.roll(ident, 2, 0) - np.roll(ident, -2, 0))/(12*h**2)
pz = np.exp(-z**2/(2*WIDTH**2))
pz /= np.linalg.norm(pz)
ppz = np.outer(pz, pz)
hz = -lap/2 + np.diag(-DEPTH*np.cos(2*np.pi*z/CELL)) + D_STRENGTH*ppz
ez, vz = eigh(hz, ident + Q_CHARGE*ppz)
tz = vz[:, 0] @ (-lap/2) @ vz[:, 0]/(vz[:, 0] @ vz[:, 0])
assert np.allclose(ez[:2], data[160]["eps"][:2], atol=1e-6)
assert abs(tz - data[160]["tref"]) < 1e-6
print(f"Real-space grid: eps0 = {ez[0]:.5f}, T_ref = {tz:.5f} hartree")

# ---- nonlinear descent: numerical Jacobian and iteration counts ----
d = data[160]
ham, ovl, amat, c0 = d["ham"], d["ovl"], d["amat"], d["c0"]
size = len(c0)
noise = 1e-4*np.random.default_rng(1).standard_normal(size)
drop = 1e-6
counts = {}
print("Descent at 160 hartree, energy error reduced by a factor 1e6:")
for name, pre, lam in (("plain", np.ones(size), d["plain"]),
                       ("with K", d["pre"], d["cond"])):
    step = 2/(lam[0] + lam[-1])
    ratio = lam[-1]/lam[0]
    rho = (ratio - 1)/(ratio + 1)

    def update(c):
        energy = (c @ ham @ c)/(c @ ovl @ c)
        return c - step*pre*(ham @ c - energy*(ovl @ c))

    dx = 1e-5
    jac = np.array([(update(c0 + dx*u) - update(c0 - dx*u))/(2*dx)
                    for u in np.eye(size)]).T
    mags = np.sort(np.abs(np.linalg.eigvals(jac)))[::-1]
    assert abs(mags[0] - 1) < 1e-6 and abs(mags[1] - rho) < 1e-6

    c = c0 + noise
    start = (c @ amat @ c)/(c @ ovl @ c)
    count, error = 0, start
    while error > drop*start and count < 20000:
        c = update(c)
        error = (c @ amat @ c)/(c @ ovl @ c)
        count += 1
    limit = np.log(drop)/(2*np.log(rho))
    assert count <= 1.05*limit + 1
    counts[name] = count
    print(f"  {name}: step {step:.5f} per hartree, error factor {rho:.5f}, "
          f"steps {count}, linear limit {limit:.1f}")
assert counts["with K"] < counts["plain"]
print(f"Ratio of step counts: {counts['plain']/counts['with K']:.2f}")
print("checks complete")
```

Output:

```
Taylor coefficients of K, x^0 to x^4: 1 0 0 0 -16/27
Coefficients of K in 1/x, orders 0 to 3: 0 1/2 1/2 1/2
Largest x*K(x): 0.8593 at x = 1.401
x, K, 1-16x^4/27, 1/(2x), relative error of 1/(2x) in percent
     0.1 0.999945 0.999941 5.000000 400.03
     0.3 0.996169 0.9952 1.666667 67.31
     0.5 0.975610 0.962963 1.000000 2.50
     1.0 0.802469 0.407407 0.500000 -37.69
     3.0 0.238095 -47 0.166667 -30.00
    10.0 0.055529 -5924.93 0.050000 -9.96
   100.0 0.005051 -5.92593e+07 0.005000 -1.00
Cell 6.0 bohr, potential amplitude 1.0 hartree, projector width 0.5 bohr
Projector strength D = 0.2 hartree, overlap q = 0.2
Cutoff (hartree), waves, kappa plain, kappa with K, reduction factor
    10   9 12.68 8.025 1.58
    40  17 49.08 8.034 6.11
   160  35 219.92 8.034 27.37
   640  69 878.27 8.034 109.32
Cutoff, smallest nonzero and largest eigenvalue: plain; with K (hartree)
    10 0.7221 9.157; 0.07640 0.61316
    40 0.7221 35.440; 0.07632 0.61317
   160 0.7221 158.794; 0.07632 0.61317
   640 0.7221 634.173; 0.07632 0.61317
At 640 hartree:
  eps0 = -0.31797 hartree, gap = 0.72207 hartree
  T_ref = 0.17466 hartree, T_ref/2 = 0.08733 hartree
  x of first nonzero G: 3.139
  lower bound 0.04228, upper bound 1.75622 hartree
  bound on kappa with K: 41.54
  share of nonzero eigenvalues within 10% of T_ref/2: 91.2 %
Real-space grid: eps0 = -0.31797, T_ref = 0.17466 hartree
Descent at 160 hartree, energy error reduced by a factor 1e6:
  plain: step 0.01254 per hartree, error factor 0.99095, steps 575, linear limit 759.6
  with K: step 2.90070 per hartree, error factor 0.77861, steps 24, linear limit 27.6
Ratio of step counts: 23.96
checks complete
```
